# Green's Function Monte Carlo on a Lattice: Stochastic Matrix, Weights and Signs: a program that tests the result

```python
"""Lattice Green's function Monte Carlo: test of the factorization
    G(x',x) = psi(x') [Lambda delta(x',x) - H(x',x)] / psi(x) = p(x'|x) b(x),
    b(x) = Lambda - E_L(x),  E_L(x) = sum_x' psi(x') H(x',x) / psi(x).
H: real symmetric Hamiltonian; psi: guiding function; Lambda: energy shift;
p: stochastic matrix (columns sum to one); b: weight; E_L: local energy.
p is a probability when psi(x')H(x',x)psi(x) <= 0 off the diagonal and
Lambda >= max H(x,x). Energies are in eV. Main model: Hubbard chain with
hopping t, repulsion U, two up and two down electrons on six sites.
"""
from itertools import combinations, product
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
SITES, PER_SPIN, t, U, g = 6, 2, 1.0, 4.0, 0.5
states = list(combinations(range(SITES), PER_SPIN))
index = {s: k for k, s in enumerate(states)}
n_spin = len(states)
double = np.array([len(set(a) & set(d)) for a in states for d in states])
open_bonds = [(i, i + 1) for i in range(SITES - 1)]
ring_bonds = open_bonds + [(SITES - 1, 0)]


def one_body(bonds):
    h = np.zeros((SITES, SITES))
    for i, j in bonds:
        h[i, j] = h[j, i] = -t
    return h


def hubbard(bonds, repulsion):
    """Hamiltonian with fermion signs from the electrons jumped over."""
    K = np.zeros((n_spin, n_spin))
    for col, s in enumerate(states):
        for a, c in bonds:
            for i, j in ((a, c), (c, a)):
                if i in s and j not in s:
                    new = tuple(sorted((set(s) - {i}) | {j}))
                    jumped = sum(min(i, j) < k < max(i, j) for k in s)
                    K[index[new], col] -= t * (-1) ** jumped
    one = np.eye(n_spin)
    return np.kron(K, one) + np.kron(one, K) + np.diag(repulsion * double)


def off_diagonal(A):
    return A - np.diag(np.diag(A))


def bosonic(A):
    return np.diag(np.diag(A)) - np.abs(off_diagonal(A))


def kernel(A, guide, shift):
    return guide[:, None] * (shift * np.eye(len(A)) - A) / guide[None, :]


def projected_energy(A, guide, shift, n):
    v = guide.copy()
    for _ in range(n):
        v = shift * v - A @ v
        v /= np.linalg.norm(v)
    return guide @ A @ v / (guide @ v)


# Hamiltonian construction against filling of one-electron levels at U = 0
for bonds in (open_bonds, ring_bonds):
    levels = np.linalg.eigvalsh(one_body(bonds))
    free = np.linalg.eigvalsh(hubbard(bonds, 0.0))[0]
    assert abs(free - 2 * levels[:PER_SPIN].sum()) < 1e-10

H = hubbard(open_bonds, U)
orbitals = np.linalg.eigh(one_body(open_bonds))[1][:, :PER_SPIN]
dets = np.array([np.linalg.det(orbitals[list(s)]) for s in states])
dets *= np.sign(dets[0])
assert dets.min() > 1e-8
psi = np.kron(dets, dets) * g ** double
psi /= np.linalg.norm(psi)
diagH = np.diag(H)
Lam = diagH.max()
E, vectors = np.linalg.eigh(H)
E0 = E[0]

# Factorization and conditions
E_L = (H @ psi) / psi
G = kernel(H, psi, Lam)
b = Lam - E_L
P = G / b
assert off_diagonal(H).max() <= 0 and G.min() >= -1e-12
assert np.allclose(G.sum(axis=0), b, atol=1e-10)
assert b.min() > 0 and np.all(E_L < diagH)
Lam_low = 0.5 * (E_L.max() + diagH.max())
b_low = Lam_low - E_L
P_low = kernel(H, psi, Lam_low) / b_low
assert b_low.min() > 0 and P_low.min() < 0

print("Open Hubbard chain: sites, electrons:", SITES, 2 * PER_SPIN)
print(f"t = {t:.1f} eV, U = {U:.1f} eV, guide factor g = {g:.1f}")
print("number of configurations:", len(H))
print(f"Lambda = max H(x,x) = {Lam:.4f} eV")
print(f"local energy range: {E_L.min():.4f} to {E_L.max():.4f} eV")
print(f"weight range: {b.min():.4f} to {b.max():.4f} eV")
print(f"Too small Lambda = {Lam_low:.4f} eV:")
print(f"  smallest weight = {b_low.min():.4f} eV")
print(f"  smallest element of p = {P_low.min():.4f}")

# One column of the stochastic matrix
x = index[(0, 1)] * n_spin + index[(0, 2)]
print("Column for up on sites 1,2 and down on sites 1,3:")
print(f"  H(x,x) = {diagH[x]:.4f} eV, E_L = {E_L[x]:.4f} eV")
print(f"  b = {b[x]:.4f} eV")
for y in np.flatnonzero(P[:, x] > 1e-12):
    up = [k + 1 for k in states[y // n_spin]]
    down = [k + 1 for k in states[y % n_spin]]
    print(f"  to up {up} down {down}: psi ratio {psi[y]/psi[x]:.4f},"
          f" p = {P[y, x]:.4f}")

# Unweighted chain: long-time distribution found by iteration of p
dist = psi ** 2
for _ in range(3000):
    dist = P @ dist
predicted = psi ** 2 * b / np.sum(psi ** 2 * b)
assert np.allclose(dist, predicted, atol=1e-10)
E_unweighted = dist @ E_L
assert abs(E_unweighted - projected_energy(H, psi, Lam, 1)) < 1e-9

# Convergence of the projection
assert Lam - E0 > np.abs(Lam - E[1:]).max()
r = np.abs(Lam - E[1:]).max() / (Lam - E0)
r_double = np.abs(2 * Lam - E[1:]).max() / (2 * Lam - E0)
assert r_double > r
overlap = (vectors[:, 0] @ psi) ** 2
error0 = psi @ H @ psi - E0
for n in range(0, 121, 2):
    error = projected_energy(H, psi, Lam, n) - E0
    assert -1e-10 < error <= r ** n * error0 / overlap + 1e-10
print(f"E0 by diagonalization = {E0:.5f} eV = {E0/HARTREE_EV:.6f} hartree")
print(f"highest eigenvalue = {E[-1]:.4f} eV")
print(f"squared overlap of guide and ground state = {overlap:.5f}")
print(f"unweighted walk, long time: {E_unweighted:.5f} eV")
print(f"r at Lambda: {r:.5f}; r at twice Lambda: {r_double:.5f}")

# Weighted random walks, started from psi squared
rng = np.random.default_rng(7)
walkers = 200000
targets = [np.flatnonzero(P[:, k] > 1e-12) for k in range(len(H))]
width = max(map(len, targets))
neighbour = np.zeros((len(H), width), dtype=int)
cumulative = np.ones((len(H), width))
for k, ys in enumerate(targets):
    neighbour[k, :len(ys)] = ys
    cumulative[k, :len(ys)] = np.cumsum(P[ys, k])
    cumulative[k, len(ys) - 1:] = 1.0
position = rng.choice(len(H), size=walkers, p=psi ** 2 / np.sum(psi ** 2))
weight = np.ones(walkers)
print("Number of walkers:", walkers)
print("n, E_n matrix (eV), E_n walks (eV), std error (eV), eff. fraction")
for n in range(31):
    if n % 10 == 0:
        local = E_L[position]
        estimate = np.sum(weight * local) / weight.sum()
        spread = np.std(weight * (local - estimate)) / weight.mean()
        sigma = spread / np.sqrt(walkers)
        reference = projected_energy(H, psi, Lam, n)
        fraction = weight.sum() ** 2 / (walkers * np.sum(weight ** 2))
        assert abs(estimate - reference) < 5 * sigma
        print(f"  {n:2d} {reference:.5f} {estimate:.5f}"
              f" {sigma:.5f} {fraction:.4f}")
    weight *= b[position]
    u = rng.random(walkers)
    choice = np.sum(u[:, None] >= cumulative[position], axis=1)
    position = neighbour[position, choice]
print(f"E_n matrix at n = 100: {projected_energy(H, psi, Lam, 100):.5f} eV")

# Periodic two-site case: nonnegative kernel but no convergence
H2 = np.array([[0.0, -t], [-t, 0.0]])
psi2 = np.array([1.0, 2.0])
even, odd = (projected_energy(H2, psi2, 0.0, n) for n in (100, 101))
assert kernel(H2, psi2, 0.0).min() >= 0
assert abs(even - odd) > 0.1
print("Two sites, guide (1, 2), Lambda = 0 eV:")
print(f"  even n {even:.4f} eV, odd n {odd:.4f} eV,"
      f" E0 {np.linalg.eigvalsh(H2)[0]:.4f} eV")

# Ring: different lowest energies exclude every sign choice of the guide
ring = hubbard(ring_bonds, U)
E_ring = np.linalg.eigvalsh(ring)
E_ring_B = np.linalg.eigvalsh(bosonic(ring))[0]
assert off_diagonal(ring).max() > 0 and E_ring[0] > E_ring_B + 1e-3
assert Lam > 0.5 * (E_ring[0] + E_ring[-1])
# A system with removable signs must show equal lowest energies
flips = rng.choice([-1.0, 1.0], size=len(H))
H_flipped = flips[:, None] * H * flips[None, :]
assert off_diagonal(H_flipped).max() > 0
assert abs(np.linalg.eigvalsh(bosonic(H_flipped))[0] - E0) < 1e-9
ring_factor = (Lam - E_ring[0]) / (Lam - E_ring_B)
print(f"Ring: E0 = {E_ring[0]:.5f} eV, E0(H_B) = {E_ring_B:.5f} eV")
print(f"  asymptotic sign factor per step if the guide overlaps the ground state = {ring_factor:.5f},"
      f" after 100 steps = {ring_factor**100:.3e}")

# Frustrated triangle: enumerate all signed paths
H3 = t * (np.ones((3, 3)) - np.eye(3))
psi3 = np.array([1.0, -1.0, 0.5])
Lam3 = 2 * t
G3 = kernel(H3, psi3, Lam3)
c3 = np.abs(G3).sum(axis=0)
q3 = np.abs(G3) / c3
start3 = psi3 ** 2 / np.sum(psi3 ** 2)


def sign_by_paths(n):
    signed = total = 0.0
    for path in product(range(3), repeat=n + 1):
        value, sign = start3[path[0]], 1.0
        for old, new in zip(path[:-1], path[1:]):
            value *= q3[new, old] * c3[old]
            sign *= np.sign(G3[new, old])
        signed += sign * value
        total += value
    return signed / total


def sign_by_matrices(n):
    A = Lam3 * np.eye(3) - H3
    top = psi3 @ np.linalg.matrix_power(A, n) @ psi3
    size = np.abs(psi3)
    return top / (size @ np.linalg.matrix_power(np.abs(A), n) @ size)


E3 = np.linalg.eigvalsh(H3)
E3_B = np.linalg.eigvalsh(bosonic(H3))[0]
factor3 = (Lam3 - E3[0]) / (Lam3 - E3_B)
signs = {n: sign_by_paths(n) for n in (1, 4, 8)}
for n, value in signs.items():
    assert abs(value - sign_by_matrices(n)) < 1e-10
assert abs(signs[8] / sign_by_paths(7) - factor3) < 1e-3
good = projected_energy(H3, psi3, Lam3, 60)
bad = projected_energy(H3, psi3, 0.0, 60)
assert abs(good - E3[0]) < 1e-9 and abs(bad - E3[-1]) < 1e-9
print(f"Triangle, hopping element +{t:.1f} eV, guide (1, -1, 0.5):")
print(f"  E0 = {E3[0]:.4f} eV, Emax = {E3[-1]:.4f} eV,"
      f" E0(H_B) = {E3_B:.4f} eV")
print(f"  Lambda = {Lam3:.1f} eV: sign factor per step = {factor3:.4f}")
for n, value in signs.items():
    print(f"  average sign at n = {n}: {value:.5f}")
print(f"  energy at n = 60, Lambda = {Lam3:.1f} eV: {good:.4f} eV")
print(f"  energy at n = 60, Lambda = 0 eV: {bad:.4f} eV")
print("checks complete")
```

It prints:

```
Open Hubbard chain: sites, electrons: 6 4
t = 1.0 eV, U = 4.0 eV, guide factor g = 0.5
number of configurations: 225
Lambda = max H(x,x) = 8.0000 eV
local energy range: -6.0978 to -0.4094 eV
weight range: 8.4094 to 14.0978 eV
Too small Lambda = 3.7953 eV:
  smallest weight = 4.2047 eV
  smallest element of p = -0.5262
Column for up on sites 1,2 and down on sites 1,3:
  H(x,x) = 4.0000 eV, E_L = -0.4094 eV
  b = 8.4094 eV
  to up [1, 2] down [1, 2]: psi ratio 0.1640, p = 0.0195
  to up [1, 2] down [1, 3]: psi ratio 1.0000, p = 0.4757
  to up [1, 2] down [1, 4]: psi ratio 1.6560, p = 0.1969
  to up [1, 2] down [2, 3]: psi ratio 1.0650, p = 0.1266
  to up [1, 3] down [1, 3]: psi ratio 1.5245, p = 0.1813
E0 by diagonalization = -4.42207 eV = -0.162508 hartree
highest eigenvalue = 10.6915 eV
squared overlap of guide and ground state = 0.95174
unweighted walk, long time: -4.33362 eV
r at Lambda: 0.97114; r at twice Lambda: 0.98245
Number of walkers: 200000
n, E_n matrix (eV), E_n walks (eV), std error (eV), eff. fraction
   0 -4.30523 -4.30556 0.00132 1.0000
  10 -4.40736 -4.40652 0.00146 0.9012
  20 -4.41894 -4.41842 0.00161 0.7635
  30 -4.42120 -4.41846 0.00176 0.6441
E_n matrix at n = 100: -4.42207 eV
Two sites, guide (1, 2), Lambda = 0 eV:
  even n -0.8000 eV, odd n -1.2500 eV, E0 -1.0000 eV
Ring: E0 = -4.69836 eV, E0(H_B) = -5.21735 eV
  asymptotic sign factor per step if the guide overlaps the ground state = 0.96073, after 100 steps = 1.821e-02
Triangle, hopping element +1.0 eV, guide (1, -1, 0.5):
  E0 = -1.0000 eV, Emax = 2.0000 eV, E0(H_B) = -2.0000 eV
  Lambda = 2.0 eV: sign factor per step = 0.7500
  average sign at n = 1: 0.76471
  average sign at n = 4: 0.32896
  average sign at n = 8: 0.10412
  energy at n = 60, Lambda = 2.0 eV: -1.0000 eV
  energy at n = 60, Lambda = 0 eV: 2.0000 eV
checks complete
```
